# Critical Radius of a Vertical-Walled Hole in a Dewetting Film: verification in Python

```python
"""
Result under test: a vertical-walled hole of radius R in a wide film of
thickness h grows downhill in energy only if R > h/(1 - cos(theta)).
theta is the contact angle through the film; g_film, g_sub and g_int are
the energies per area of film surface, bare substrate and interface.
The cell radius L bounds the region over which removed film is spread.
Lengths are in nm, surface energies in J/m2, energies in 1e-18 J.
The program also finds relaxed holes whose walls need not be vertical.
"""
import numpy as np
import mpmath as mp
from scipy.constants import e, k
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 40
TO_EV = 1e-18 / e


def hole_energy(R, h, L, g_film, g_sub, g_int, g_wall=None, sharp_rim=False):
    """Energy with the hole minus energy without it, at fixed film volume."""
    R, h, L = mp.mpf(R), mp.mpf(h), mp.mpf(L)
    g_wall = g_film if g_wall is None else g_wall
    height = h * L**2 / (L**2 - R**2)
    covered = mp.pi * (L**2 - R**2)
    after = (g_film + g_int) * covered + g_sub * mp.pi * R**2
    after += g_wall * 2 * mp.pi * R * height
    if sharp_rim:
        after += g_film * 2 * mp.pi * L * (height - h)
    return after - (g_film + g_int) * mp.pi * L**2


def slope(R, *args, **options):
    return float(mp.diff(lambda x: hole_energy(x, *args, **options), R))


def first_turn(h, L, *energies, **options):
    """First radius at which the energy stops rising, found by a scan."""
    low = 0.1 * h
    while low + 0.1 * h < L:
        high = low + 0.1 * h
        if slope(high, h, L, *energies, **options) < 0:
            return brentq(lambda R: slope(R, h, L, *energies, **options),
                          low, high, xtol=1e-11)
        low = high
    raise ValueError("no turning point in this cell")


def cap_angle(g_film, g_sub, g_int):
    """Contact angle that minimizes a spherical cap's energy at fixed volume."""
    def energy(angle):
        c = np.cos(angle)
        radius = (3 / (np.pi * (2 - 3*c + c**3)))**(1/3)
        return (g_film * 2*np.pi*radius**2*(1 - c)
                + (g_int - g_sub)*np.pi*radius**2*np.sin(angle)**2)
    return minimize_scalar(energy, bounds=(0.1, np.pi - 0.01),
                           method="bounded", options={"xatol": 1e-10}).x


# Rough inputs for a copper seed film on silica.
h, L, temperature = 10.0, 100.0, 600.0
g_film, g_sub, g_int = 1.8, 0.5, 1.4
energies = (g_film, g_sub, g_int)
wide = 1e5 * h
theta = cap_angle(*energies)
assert abs(np.cos(theta) - (g_sub - g_int)/g_film) < 1e-6
print(f"film thickness: {h:.1f} nm")
print(f"cell radius: {L:.1f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"film surface energy: {g_film:.2f} J/m2")
print(f"bare substrate energy: {g_sub:.2f} J/m2")
print(f"film-substrate interface energy: {g_int:.2f} J/m2")
print(f"contact angle from cap minimization: {np.degrees(theta):.2f} deg")

# Threshold, energy curve and barrier in a very wide film.
R_c = h / (1 - np.cos(theta))
R_turn = first_turn(h, wide, *energies)
assert abs(R_turn/R_c - 1) < 1e-5
assert slope(0.95*R_c, h, wide, *energies) > 0
assert slope(1.05*R_c, h, wide, *energies) < 0
barrier = float(hole_energy(R_turn, h, wide, *energies))
assert abs(barrier/(np.pi*g_film*h**2/(1 - np.cos(theta))) - 1) < 1e-5
R_even = brentq(lambda R: float(hole_energy(R, h, wide, *energies)),
                1.2*R_turn, 4*R_turn)
assert abs(R_even/(2*R_c) - 1) < 1e-5
print(f"critical radius, wide film: {R_turn:.3f} nm")
print(f"break-even radius, wide film: {R_even:.3f} nm")
for R in (3.0, 5.0, 10.0, 20.0):
    value = float(hole_energy(R, h, wide, *energies))
    formula = g_film*(2*np.pi*R*h - np.pi*R**2*(1 - np.cos(theta)))
    assert abs(value - formula) < 1e-3
    print(f"hole energy at R = {R:.0f} nm: {value*TO_EV:.0f} eV")
kT = k * temperature
print(f"barrier, wide film: {barrier*TO_EV:.0f} eV")
print(f"thermal energy kT: {kT/e:.4f} eV")
print(f"barrier divided by kT: {barrier*1e-18/kT:.0f}")


def barrier_at(thickness):
    turn = first_turn(thickness, 1e5*thickness, *energies)
    return float(hole_energy(turn, thickness, 1e5*thickness, *energies))


h_thermal = brentq(lambda x: barrier_at(x)*1e-18/kT - 40, 0.05, 2.0,
                   xtol=1e-6)
h_formula = np.sqrt(40*kT*(1 - np.cos(theta))/(np.pi*g_film)) * 1e9
assert abs(h_thermal/h_formula - 1) < 1e-4
print(f"thickness with a barrier of 40 kT: {h_thermal:.3f} nm")

# Other contact angles, each found again from a cap.
for degrees in (30, 60, 90, 150):
    trial = (g_film, 2 + g_film*np.cos(np.radians(degrees)), 2.0)
    angle = cap_angle(*trial)
    turn = first_turn(h, wide, *trial)
    assert abs(turn*(1 - np.cos(angle))/h - 1) < 1e-5
    print(f"critical radius at {np.degrees(angle):.0f} deg: {turn:.2f} nm")

# Finite cells: necessity must survive, while sufficiency must fail.
rng = np.random.default_rng(4)
growing = insufficient = 0
for trial_number in range(500):
    thickness, cell = rng.uniform(1, 20), rng.uniform(20, 300)
    cosine = np.cos(np.radians(rng.uniform(20, 180)))
    radius = rng.uniform(0.01, 0.95) * cell
    trial = (g_film, 2 + g_film*cosine, 2.0)
    down = slope(radius, thickness, cell, *trial,
                 sharp_rim=bool(trial_number % 2)) < 0
    above = radius > thickness/(1 - cosine)
    assert above or not down
    growing += down
    insufficient += above and not down
assert growing > 20 and insufficient > 20
print(f"random finite-cell holes that grow: {growing} of 500")
print(f"random holes above threshold that do not grow: {insufficient} of 500")

R_cell = first_turn(h, L, *energies)
assert abs((R_cell/R_c - 1)/(3*(R_c/L)**2) - 1) < 0.1
R_stop = brentq(lambda R: slope(R, h, L, *energies), 0.4*L, 0.95*L)
x_best = np.sqrt(2/np.sqrt(3) - 1)
G = x_best*(1 - x_best**2)**2/(1 + x_best**2)
L_min = R_c/G
radii = np.linspace(0.02, 0.95, 150)
assert all(slope(x*0.98*L_min, h, 0.98*L_min, *energies) > 0 for x in radii)
assert any(slope(x*1.02*L_min, h, 1.02*L_min, *energies) < 0 for x in radii)
print(f"critical radius, finite cell: {R_cell:.3f} nm")
print(f"radius where growth stops in the cell: {R_stop:.1f} nm")
print(f"maximum G of the cell function: {G:.4f}")
print(f"smallest cell radius that allows growth: {L_min:.2f} nm")
R_rim = first_turn(h, L, *energies, sharp_rim=True)
R_wall = first_turn(h, wide, *energies, g_wall=1.1*g_film)
assert R_rim > R_cell > R_c
assert abs(R_wall/(1.1*R_c) - 1) < 1e-5
print(f"critical radius with a sharp outer rim: {R_rim:.3f} nm")
print(f"critical radius with wall energy up 10%: {R_wall:.3f} nm")

# Small extra driving energies, from rough stress and Hamaker values.
stress, modulus, hamaker = 2e8, 2e11, 3e-19
drive = g_film*(1 - np.cos(theta))
stress_energy = stress**2/modulus*h*1e-9
vdw_energy = hamaker/(12*np.pi*(h*1e-9)**2)
print(f"rough film stress: {stress/1e6:.0f} MPa")
print(f"rough biaxial modulus: {modulus/1e9:.0f} GPa")
print(f"rough Hamaker constant: {hamaker:.1e} J")
print(f"capillary driving energy: {drive:.2f} J/m2")
print(f"stress energy / driving energy: {100*stress_energy/drive:.3f} %")
print(f"van der Waals / driving energy: {100*vdw_energy/drive:.4f} %")


def relaxed_hole(R):
    """Mean thickness, total energy and curvature constant c of a free wall.

    The overhanging wall runs inward from R to its neck, then outward to L.
    The variable t = sqrt(r - neck) removes the singularity at the neck.
    """
    c = R*np.sin(theta)/(1 - (R/L)**2)
    neck = 2*c/(1 + np.sqrt(1 + 4*(c/L)**2))

    def element(t):
        r = neck + t*t
        sine = c*(1/r - r/L**2)
        length = 2/np.sqrt(c*(1/(r*neck) + 1/L**2)*(1 + sine))
        return r, sine, length

    def volume_part(t):
        r, sine, length = element(t)
        return np.pi*(L**2 - r**2)*sine*length

    def area_part(t):
        r, _, length = element(t)
        return 2*np.pi*r*length

    volume = area = 0.0
    for end in (R, L):
        top = np.sqrt(end - neck)
        volume += quad(volume_part, 0, top, epsabs=0, epsrel=1e-11)[0]
        area += quad(area_part, 0, top, epsabs=0, epsrel=1e-11)[0]
    energy = g_film*area + (g_int - g_sub)*np.pi*(L**2 - R**2)
    return volume/(np.pi*L**2), energy, c, neck


R_free = brentq(lambda R: relaxed_hole(R)[0] - h, 0.2, 20)
R_open = brentq(lambda R: relaxed_hole(R)[0] - h, 60, 99)
_, E_free, c_free, neck_free = relaxed_hole(R_free)
E_open = relaxed_hole(R_open)[1]
E_flat = (g_film + g_int - g_sub)*np.pi*L**2
for radius in (R_free, R_open):
    lower, upper = relaxed_hole(radius - 0.01), relaxed_hole(radius + 0.01)
    derivative = (upper[1] - lower[1])/((upper[0] - lower[0])*np.pi*L**2)
    pressure = 2*g_film*relaxed_hole(radius)[2]/L**2
    assert abs(derivative/pressure - 1) < 1e-3
barrier_cell = float(hole_energy(R_cell, h, L, *energies))
assert E_flat < E_free < E_flat + barrier_cell
assert E_open < E_flat
assert R_free < R_c
print(f"vertical-wall barrier, finite cell: {barrier_cell*TO_EV:.0f} eV")
print(f"relaxed small hole, contact radius: {R_free:.3f} nm")
print(f"relaxed small hole, neck radius: {neck_free:.3f} nm")
print(f"relaxed small hole, curvature constant c: {c_free:.3f} nm")
print(f"relaxed small hole, energy: {(E_free-E_flat)*TO_EV:.0f} eV")
print(f"relaxed / vertical critical radius: {R_free/R_cell:.3f}")
print(f"relaxed open hole, contact radius: {R_open:.1f} nm")
print(f"relaxed open hole, energy: {(E_open-E_flat)*TO_EV:.0f} eV")
print("verified")
```

Printed output:

```
film thickness: 10.0 nm
cell radius: 100.0 nm
temperature: 600 K
film surface energy: 1.80 J/m2
bare substrate energy: 0.50 J/m2
film-substrate interface energy: 1.40 J/m2
contact angle from cap minimization: 120.00 deg
critical radius, wide film: 6.667 nm
break-even radius, wide film: 13.333 nm
hole energy at R = 3 nm: 1641 eV
hole energy at R = 5 nm: 2206 eV
hole energy at R = 10 nm: 1765 eV
hole energy at R = 20 nm: -7059 eV
barrier, wide film: 2353 eV
thermal energy kT: 0.0517 eV
barrier divided by kT: 45509
thickness with a barrier of 40 kT: 0.296 nm
critical radius at 30 deg: 74.64 nm
critical radius at 60 deg: 20.00 nm
critical radius at 90 deg: 10.00 nm
critical radius at 150 deg: 5.36 nm
random finite-cell holes that grow: 283 of 500
random holes above threshold that do not grow: 138 of 500
critical radius, finite cell: 6.759 nm
radius where growth stops in the cell: 79.4 nm
maximum G of the cell function: 0.2434
smallest cell radius that allows growth: 27.39 nm
critical radius with a sharp outer rim: 7.851 nm
critical radius with wall energy up 10%: 7.333 nm
rough film stress: 200 MPa
rough biaxial modulus: 200 GPa
rough Hamaker constant: 3.0e-19 J
capillary driving energy: 2.70 J/m2
stress energy / driving energy: 0.074 %
van der Waals / driving energy: 0.0029 %
vertical-wall barrier, finite cell: 2374 eV
relaxed small hole, contact radius: 2.726 nm
relaxed small hole, neck radius: 2.361 nm
relaxed small hole, curvature constant c: 2.362 nm
relaxed small hole, energy: 735 eV
relaxed / vertical critical radius: 0.403
relaxed open hole, contact radius: 80.6 nm
relaxed open hole, energy: -209268 eV
verified
```
